# Why Electron and Hole Counts Fail in Hybridised Broken-Gap Wells

In an InAs/GaSb double layer the conduction edge of InAs lies below the valence edge of GaSb. If both layers are wide enough, the lowest electron level E1 of the InAs layer lies below the highest heavy-hole level HH1 of the GaSb layer. Electrons then leave the GaSb valence states for InAs conduction states, even without doping. The transferred charge bends the bands and shifts the levels that caused the transfer, so the Schrödinger and Poisson equations must be solved together.

In an ordinary well the charge is found by counting electrons in conduction subbands and holes in valence subbands. Here E1 and HH1 cross at a finite in-plane wave number and hybridise, so one continuous subband is electron-like at small wave number and hole-like at large. Is an occupied state in it an electron, or merely the absence of a hole?

## A model with both bands

Take one conduction orbital S and one heavy-hole orbital H for each spin. The growth axis $z$ is a mesh of $N$ sites with spacing $\Delta z$. The in-plane wave number is $k$, and $U(z)$ is the electrostatic potential energy of an electron. For one spin,

$$
H_k=\begin{pmatrix}E_c+U+a_ck_z^2+b_ck^2 & Ak\\ Ak & E_v+U-a_vk_z^2-b_vk^2\end{pmatrix},
$$

with $k_z^2=-d^2/dz^2$ taken as a finite difference. The coupling is originally $A(k_x\pm ik_y)$; absorbing its phase into the H orbital leaves the real number $Ak$. Both spin blocks have the same energies and densities, so the sum over spin and in-plane directions is

$$
2\int\frac{d^2k}{(2\pi)^2}=\int\frac{k\,dk}{\pi}.
$$

At $k=0$ the orbitals decouple, and E1 and HH1 are well defined. Their inversion is $E_{\rm HH1}-E_{\rm E1}$.

Near the crossing, keep one electron-like and one hole-like state, with energy difference $\delta=E_e-E_h$ and coupling $V$. Apart from their mean energy, the Hamiltonian is

$$
h=\begin{pmatrix}\delta/2&V\\V&-\delta/2\end{pmatrix},\qquad R=\sqrt{\delta^2+4V^2}.
$$

Its eigenvalues are $\pm R/2$. For the lower state $(c,s)$ the first row gives $\delta c/2+Vs=-Rc/2$, hence $s=-(R+\delta)c/(2V)$. Normalisation and $4V^2=(R-\delta)(R+\delta)$ then give

$$
c^2=\frac{1}{1+(R+\delta)^2/4V^2}=\frac{R-\delta}{2R}
=\frac12\left(1-\frac{\delta}{\sqrt{\delta^2+4V^2}}\right).
$$

Below the crossing $\delta<0$ and $c^2$ is near one; above it $c^2$ is near zero. Nothing in the Hamiltonian marks a point where the electron becomes a hole.

## Two ways of labelling, two failures

The first labelling goes by energy. With one valence orbital per site and spin, an undoped structure fills the lowest $N$ states at each $k$. Call occupied states above the $N$th electrons and empty states up to the $N$th holes. If hybridisation opens a gap, at zero temperature there are neither. Poisson's equation then receives no charge, although the filled lower subband has electron weight in InAs and has lost hole-orbital weight in GaSb.

The second labelling goes by character. Call an occupied state an electron if its S weight exceeds a threshold $w$, and an empty state a hole if its S weight is below $w$. In the two-level model the occupied state has S weight $c^2$ and the empty one $1-c^2$. Electrons are therefore counted where $c^2>w$, but holes where $c^2>1-w$. These ranges agree for $w=1/2$ and differ otherwise, so a neutral well acquires a net charge by a choice of threshold.

The failure disappears as $V\to0$. Then $c^2$ becomes a step, and every threshold between zero and one puts the boundary at the same crossing $k_c$. Both densities become $\int_0^{k_c}k\,dk/\pi=k_c^2/2\pi$. At finite $V$, setting $c^2=w$ gives

$$
\delta_w=|V|\frac{1-2w}{\sqrt{w(1-w)}},
$$

so for a locally linear $\delta(k)$ with fixed crossing and slope, the ambiguity in the count is proportional to $|V|$. Changing $A$ in the full well also moves the crossing, so there the proportionality need not hold.

## The charge that Poisson's equation needs

Electrostatics itself says which density is required. A small change $\delta U_j$ at site $j$ must change the energy by $n_j\,\delta U_j$, where $n_j$ is the net number of electrons per area on that site.

Let $S_{ij}$ and $H_{ij}$ be the amplitudes of normalised state $i$ on site $j$. First-order perturbation theory gives

$$
\frac{\partial E_i}{\partial U_j}=|S_{ij}|^2+|H_{ij}|^2\equiv p_{ij}.
$$

At zero temperature, with $N$ states filled at each $k$, the electronic band energy is $\int(k\,dk/\pi)\sum_{i\le N}E_i$. Its derivative contains $p_{ij}$ summed over all filled states, valence states included.

The positive background must also be counted. In a uniform, undoped bulk crystal the filled valence band puts one electron per spin on each site, by translation symmetry, and the crystal is neutral. The background therefore cancels one electron per site and spin. With occupations $f_i$, which also allow finite temperature,

$$
n_j=\int\frac{k\,dk}{\pi}\left[\sum_i f_i p_{ij}-1\right].
$$

This formula needs no labels. At zero temperature it is also unchanged if the filled states are mixed among themselves by a unitary transformation, because their summed density is unchanged. In an eight-band model the same argument subtracts six valence electrons per site, both spins included.

Splitting the sum at the $N$th state shows what energy ordering leaves out:

$$
\sum_i f_ip_{ij}-1=\sum_{i>N}f_ip_{ij}-\sum_{i\le N}(1-f_i)p_{ij}
+\left[\sum_{i\le N}p_{ij}-1\right].
$$

The first two terms are the energy-ordered electrons and holes. The bracket is the redistribution of the filled states. It sums to $N-N=0$ over all sites, so it carries no total charge, but it can carry a large dipole. In a gapped hybridised well at zero temperature it is the whole charge.

Completeness gives another form. Since $\sum_i|H_{ij}|^2=1$ at each site,

$$
\sum_i f_ip_{ij}-1=\sum_i f_i|S_{ij}|^2-\sum_i(1-f_i)|H_{ij}|^2.
$$

This looks like electrons minus holes, but the terms are not separately carrier densities. With the InAs parameters below and $k\le0.4\ \mathrm{nm^{-1}}$, the filled valence band of a uniform crystal has an S content of $0.39\times10^{18}\ \mathrm{cm^{-3}}$. Over 14 nm this is $5.5\times10^{11}\ \mathrm{cm^{-2}}$, in a crystal with no carriers and no net charge. The missing H content cancels it.

## Closing the loop

Let $\phi$ be the electric potential, $U=-e\phi$, and $\varepsilon_r$ a uniform relative permittivity. The charge density is $-en_j/\Delta z$, so $\phi''=-\rho/(\varepsilon_0\varepsilon_r)$ becomes

$$
U''=-\frac{e^2}{\varepsilon_0\varepsilon_r}\frac{n_j}{\Delta z}.
$$

With no field on the left, integrating once across the sites gives

$$
U_{j+1}-U_j=-\frac{e^2\Delta z}{\varepsilon_0\varepsilon_r}\sum_{l\le j}n_l.
$$

The total $\sum_ln_l$ vanishes, so the field on the right vanishes as well. Electrons in InAs raise $U$ there relative to GaSb. This raises E1 relative to HH1 and opposes further transfer.

## A worked well

Consider AlSb/InAs/GaSb/AlSb with widths 4/14/6/4 nm. In the three materials AlSb, InAs and GaSb, the conduction edges are 2.0, 0 and 0.95 eV, and the valence edges are $-0.25$, $-0.40$ and 0.15 eV. All layers share $a_c=1.2$, $a_v=0.12$, $b_c=0.6$ and $b_v=0.10\ \mathrm{eV\,nm^2}$, with $A=0.6$ eV nm and $\varepsilon_r=15$. The mesh spacing is 0.5 nm, and the amplitudes are set to zero on the sites just outside the stack. The charge is integrated by Gaussian quadrature up to $k=0.4\ \mathrm{nm^{-1}}$, and half of each computed change in $U$ is applied until the potential settles.

| Quantity | Flat bands | Self-consistent |
|---|---:|---:|
| E1 (meV) | 46.4 | 38.9 |
| HH1 (meV) | 126.8 | 84.1 |
| Inversion (meV) | 80.5 | 45.2 |
| InAs net electrons ($10^{11}\ \mathrm{cm^{-2}}$) | 7.5 | 4.3 |

With $U=0$ at the left edge, both levels fall, but HH1 falls by 42.8 meV and E1 by 7.5 meV. The inversion therefore shrinks by 35.3 meV. Energy-ordered counting with $N$ filled states would supply no charge and leave the inversion at 80.5 meV.

The layer charge can also be obtained from energies alone. Shifting $U$ in the InAs layer by $\pm0.2$ meV, differencing the summed band energies and subtracting the background gives $4.29\times10^{11}\ \mathrm{cm^{-2}}$, the same as the density sum.

The self-consistent well has a hybridisation gap of 6.6 meV. The smallest vertical splitting is 7.5 meV, at $k=0.156\ \mathrm{nm^{-1}}$. The two states there can be rotated into the combinations with most and least S content, and the Hamiltonian projected onto them at $k=0.1636\ \mathrm{nm^{-1}}$. This gives $\delta=3.72$ meV and $|V|=3.94$ meV, hence

$$
R=\sqrt{3.72^2+4(3.94)^2}\ \mathrm{meV}\approx8.7\ \mathrm{meV},\qquad
c^2=\frac12\left(1-\frac{3.72}{8.7}\right)\approx0.29.
$$

The full matrix also gives a splitting of 8.7 meV, and an S weight of 0.28 in the lower state. Calling that state wholly an electron or wholly not one discards this information.

Character counting at the same potential gives the following densities.

| S-weight threshold | Electrons ($10^{11}\ \mathrm{cm^{-2}}$) | Holes ($10^{11}\ \mathrm{cm^{-2}}$) |
|---|---:|---:|
| 0.3 | 4.20 | 3.64 |
| 0.5 | 3.89 | 3.95 |
| 0.7 | 3.58 | 4.27 |

These counts use 320 equally spaced values of $k$. One step in $k$ near the crossing changes a count by about $0.06\times10^{11}\ \mathrm{cm^{-2}}$. Locating the threshold crossings exactly gives 3.90 and 3.94 in the middle row. A small difference remains because the balance at $w=1/2$ is exact only for two isolated levels. The differences in the other rows are more than ten times larger. At threshold 0.3 the false excess of $0.56\times10^{11}\ \mathrm{cm^{-2}}$ would produce a field step of 0.0068 MV/cm across a well that is neutral. Even the nearly balanced choice is not the Poisson charge. Placing its 3.9 electrons and holes with the densities of their states leaves a net 3.3 inside InAs, in the same units. The density sum gives 4.3 for this window, and 4.0, 4.1 and 4.5 for windows of 0.2, 0.3 and $0.5\ \mathrm{nm^{-1}}$ at the same potential.

Temperature separates the two ideas again. At 77 K, $k_BT=6.6$ meV is as large as the gap. With $U$ held fixed and the chemical potential set by neutrality, $1.7\times10^{11}\ \mathrm{cm^{-2}}$ electrons occupy states above the gap. Yet the net InAs charge is $4.4\times10^{11}\ \mathrm{cm^{-2}}$, close to its zero-temperature value. Thermal excitation between two mixed subbands is not the same as charge transfer between two layers.

## What the uniform background does not remove

The filled bands include more than the transferred carriers. They also polarise, and an empirical permittivity already contains that response. Measured band offsets likewise contain the interface dipoles of the filled bands. Adding the full-band charge to such parameters counts part of the response twice.

The size follows from the bulk two-band Hamiltonian. Let $D$ be the difference of its diagonal elements and $\tan\theta=2Ak/D$. Its eigenvectors are $(\cos\frac\theta2,\sin\frac\theta2)$ and $(-\sin\frac\theta2,\cos\frac\theta2)$. The position operator $i\partial/\partial k_z$ connects them with magnitude

$$
|x_{cv}|=\frac12\left|\frac{\partial\theta}{\partial k_z}\right|
=\frac{Ak\,|\partial D/\partial k_z|}{D^2+4A^2k^2}.
$$

Second-order perturbation theory gives each filled state a polarisability $2e^2|x_{cv}|^2/E_{cv}$, with $E_{cv}=\sqrt{D^2+4A^2k^2}$. Summing over filled states,

$$
\Delta\varepsilon=\frac{e^2}{\varepsilon_0}\int\frac{k\,dk}{\pi}\int\frac{dk_z}{2\pi}\,
\frac{2|x_{cv}|^2}{E_{cv}}.
$$

For the InAs parameters and $k\le2\ \mathrm{nm^{-1}}$ this is 0.14. The difference between the dipoles of 20 and 30 nm slabs in a weak field gives the same value. It is about 1% of $\varepsilon_r=15$. This small value belongs to the two-band model, which has no interband coupling along the growth axis. A rough estimate with one s and three p orbitals, including that coupling but not spin-orbit splitting, gives 0.7 to 0.9, or about 5%, for an s–p coupling $\sqrt2A=0.85$ eV nm, isotropic curvatures of 0.6 and 0.10 $\mathrm{eV\,nm^2}$ and cutoffs from 2 to 10 $\mathrm{nm^{-1}}$. These choices give a conduction mass of 0.016, lighter than the roughly 0.025 of InAs. The value depends strongly on them: with a conduction curvature of 0.04 $\mathrm{eV\,nm^2}$ the mass is 0.021 and the estimate rises to 1.3 to 2.3, or 9 to 15%, still growing with the cutoff. Double counting can therefore matter much more in a multiband calculation.

The effect on a quoted layer charge is larger. A useful reference is the same stack at the same $U$, with the GaSb valence edge lowered by 0.3 eV. That stack is not inverted, so its charge is polarisation.

| Upper $k$ ($\mathrm{nm^{-1}}$) | InAs charge ($10^{11}\ \mathrm{cm^{-2}}$) | Reference | Difference |
|---:|---:|---:|---:|
| 0.4 | 4.29 | 0.07 | 4.23 |
| 1.0 | 5.55 | 0.61 | 4.95 |
| 2.0 | 7.21 | 1.55 | 5.67 |

The layer charge has not converged with the window. Subtracting the reference roughly halves the growth, from 2.9 to $1.4\times10^{11}\ \mathrm{cm^{-2}}$, but does not remove it. The two stacks have different gaps and offsets, so the reference need not match the polarisation of the inverted stack. The potential is less sensitive: the mean $U$ in InAs minus that in GaSb, computed from each charge without further iteration, rises from 33.4 to 37.0 meV. The potential depends on where the added charge sits as well as on its amount; that position was not resolved here.

The full-band charge is thus free of electron and hole labels, but it belongs to a stated Hamiltonian and window. In this example a window of $0.4\ \mathrm{nm^{-1}}$ extends well past the crossing and keeps the reference charge small. In an ordinary gapped well whose carrier density far exceeds the polarisation charge, the bracket in the split sum is a minor correction, and separate counting is again serviceable.

## Beside a real well

The widths and band edges are rough values for an inverted InAs/GaSb well. At 4 K, $k_BT$ is about 0.3 meV, far below the gap found here. Real devices break the assumption of zero outside field, through gates, doping and surface charge. A residual field of 0.0068 MV/cm, acting over the 9.5 nm between the centres of the E1 and HH1 densities, shifts the levels relative to each other by about 6.5 meV before screening, against an inversion of 45 meV. Strain matters more. A 0.6% mismatch, with a rough deformation potential of 5 eV and elastic ratio $C_{12}/C_{11}=0.54$, moves the InAs conduction edge by $5\times2\times0.006\times0.46$ eV, or about 28 meV, unless the chosen offset already includes it.

The model also omits light holes. An uncoupled light-hole level of mass 0.04 electron masses would lie 92 meV below HH1, about twice the inversion, so its mixing can alter the hybridisation gap. Warping, inversion-asymmetry spin splitting, exchange and correlation are absent too. Halving the mesh spacing at fixed potential changes the InAs charge by 2%. Replacing the mesh by 84 sine functions and iterating again lowers the inversion by 0.8 meV, the gap by 0.2 meV and the charge by 2%. Iterating on the original mesh with the window extended to $2\ \mathrm{nm^{-1}}$ lowers the inversion by 2.1 meV. The last digits in the tables therefore describe this mesh and window, not a converged well. These limits affect the predicted numbers; they do not restore a label to the mixed states.
